# Multiphonon tails of one mode and a moment-matched pair

## Question

A carrier is captured by a trap near a Si/SiO2 interface. The electronic matrix element does not depend on the nuclear coordinates. Before capture every vibrational mode is in its ground state. Capture leaves the mode frequencies unchanged and shifts the minima. Let $E$ be the vibrational energy in the final state, counted from the final ground level, and let $P(E)$ be the squared overlap of the initial state with the final levels at $E$.

Model A has one mode of 60 meV with Huang-Rhys factor $S=10$. Model B has two independent modes, 30 meV with $S=10$ and 90 meV with $S=10/3$. The algebra is in atomic units ($\hbar=1$), the numbers in eV.

By the golden rule, the capture rate at electronic energy release $W$ is proportional to the broadened $P$ at $E=W$. The weight above a threshold therefore measures capture summed over larger releases, if carriers are supplied evenly in energy.

**(a)** Derive the distribution of quanta in each mode.

**(b)** Find the cumulants of $E$ and compare the first three for A and B.

**(c)** Which single mode matches the mean and variance of an arbitrary set of modes? How do the generating functions compare?

**(d)** Find the weights above 1.5 eV, taking care with any line at the threshold.

**(e)** Explain the result with an exponential bound and estimate the prefactor. Does the same ordering hold at every threshold above the mean?

**(f)** Which mode of B supplies the energy in the rare events?

**(g)** What changes at finite temperature?

**(h)** How far do an oxide field, altered frequencies and anharmonicity move the answer?

## Model answers

### (a) Quanta

For one mode, with dimensionless $q,p$ and $[q,p]=i$, the initial Hamiltonian is $\omega(p^2+q^2)/2$ and the final one is
$$H_f=\tfrac{\omega}{2}\left[p^2+(q-d)^2\right],\qquad S=\tfrac{d^2}{2}.$$
Define $a=(q+ip)/\sqrt2$ and $b=(q-d+ip)/\sqrt2=a-\sqrt S$. Then $H_f=\omega(b^\dagger b+\tfrac12)$. The initial ground state obeys $a|i\rangle=0$, hence $b|i\rangle=-\sqrt S\,|i\rangle$.

Write $c_n=\langle n|i\rangle$ for the final levels $|n\rangle$. Since $\langle n|b=\sqrt{n+1}\,\langle n+1|$,
$$\sqrt{n+1}\,c_{n+1}=-\sqrt S\,c_n\quad\Rightarrow\quad c_n=\frac{(-\sqrt S)^n}{\sqrt{n!}}\,c_0 .$$
Normalization gives $|c_0|^2e^{S}=1$, so
$$P(n)=e^{-S}\frac{S^n}{n!}.$$
Both the initial state and the final levels are products over modes, so the quanta of different modes are independent.

### (b) Cumulants

For one mode $\sum_nP(n)e^{\beta\omega n}=\exp[S(e^{\beta\omega}-1)]$. Independence makes the logarithms add:
$$K(\beta)=\ln\langle e^{\beta E}\rangle=\sum_kS_k(e^{\beta\omega_k}-1),\qquad \kappa_j=K^{(j)}(0)=\sum_kS_k\omega_k^j .$$

- Mean: A gives $10(0.06)=0.6$ eV; B gives $0.3+0.3=0.6$ eV.
- Variance: A gives $10(0.0036)=0.036$ eV²; B gives $0.009+0.027=0.036$ eV².
- Third cumulant: A gives $0.00216$ eV³; B gives $0.00027+0.00243=0.00270$ eV³.

The standard deviation is 0.190 eV, so 1.5 eV lies 4.7 standard deviations above the mean. B is more skewed towards high energy.

### (c) The matching mode

The conditions $S\omega=\kappa_1$ and $S\omega^2=\kappa_2$ give
$$\bar\omega=\kappa_2/\kappa_1,\qquad \bar S=\kappa_1^2/\kappa_2 .$$
For B these are $0.036/0.6=0.06$ eV and $0.36/0.036=10$: model A is the matching mode of model B.

Now use $e^{\beta\omega}-1=\omega\,\varphi(\omega)$ with $\varphi(\omega)=\int_0^\beta e^{s\omega}ds$. For $\beta>0$, $\varphi''=\int_0^\beta s^2e^{s\omega}ds>0$, so $\varphi$ is convex. The weights $w_k=S_k\omega_k/\kappa_1$ sum to one, and $\sum_kw_k\omega_k=\kappa_2/\kappa_1=\bar\omega$. Jensen's inequality gives
$$K(\beta)=\kappa_1\sum_kw_k\varphi(\omega_k)\ \ge\ \kappa_1\varphi(\bar\omega)=\bar S(e^{\beta\bar\omega}-1).$$
Equality requires all frequencies to coincide. Replacing a spread of modes by its matching mode thus lowers every exponential moment with $\beta>0$.

### (d) Weights above 1.5 eV

Both spectra have a line at 1.5 eV: $n=25$ in A, and in B every pair with $m=a+3b=50$, where $a$ and $b$ count the 30 and 90 meV quanta. The word "above" therefore needs a convention.

For A the weight strictly above is $\sum_{n\ge26}e^{-10}10^n/n!$. For B let $G(z)=\sum_mp_mz^m=\exp[10(z-1)+\tfrac{10}{3}(z^3-1)]$. Then $G'=(10+10z^2)G$, and the coefficients of $z^{m-1}$ give
$$m\,p_m=10\,(p_{m-1}+p_{m-3}),\qquad p_0=e^{-40/3},$$
with $p_m=0$ for $m<0$. Summing gives:

| Weight | A | B | B/A |
|---|---|---|---|
| strictly above | $1.77\times10^{-5}$ | $4.11\times10^{-5}$ | 2.33 |
| at or above | $4.69\times10^{-5}$ | $6.41\times10^{-5}$ | 1.37 |
| half the 1.5 eV line | $3.23\times10^{-5}$ | $5.26\times10^{-5}$ | 1.63 |
| broadened | $3.37\times10^{-5}$ | $5.69\times10^{-5}$ | 1.69 |

The last row gives each line a Gaussian width of 0.03 eV (standard deviation). This adds the same variance to both models, so they stay matched. As the width tends to zero, a symmetric broadening puts half of the threshold line above, which is the third row.

B has more weight in each row, but the ratio depends on the convention. The line at 1.5 eV carries $2.93\times10^{-5}$ in A and $2.30\times10^{-5}$ in B, so excluding it costs A more. The half-line and broadened ratios, 1.6 to 1.7, are the fairer comparison.

A Gaussian with the same mean and variance would give $1.05\times10^{-6}$, too small by factors of about 31 and 50 relative to the half-line weights.

### (e) Exponent, prefactor and ordering

For $\beta>0$ and $E\ge E_0$ we have $e^{\beta(E-E_0)}\ge1$. Averaging this and choosing the best $\beta$ gives
$$\mathrm{Prob}(E\ge E_0)\le e^{-I},\qquad I(E_0)=\max_\beta[\beta E_0-K(\beta)],\qquad K'(\beta)=E_0 .$$

**Model A.** $0.6\,e^{\beta\omega}=1.5$, so $e^{\beta\omega}=5/2$ and $I_A=25\ln(5/2)-15=7.907$.

**Model B.** With $x=e^{\beta(0.03\,\mathrm{eV})}$, $0.3x+0.3x^3=1.5$, so $x^3+x=5$ and $x=1.516$. Then
$$I_B=50\ln x-10(x-1)-\tfrac{10}{3}(x^3-1)=7.363 .$$

The exponents alone give $e^{I_A-I_B}=1.72$. Their order follows from (c). Because $K'$ increases from $\kappa_1$ at $\beta=0$, the optimal $\beta_B$ is positive when $E_0$ exceeds the mean. Hence $I_B=\beta_BE_0-K_B(\beta_B)\le\beta_BE_0-K_A(\beta_B)\le I_A$.

**Prefactor.** Define the tilted distribution $P_\beta(E)=P(E)e^{\beta E-K(\beta)}$. Its mean is $E_0$ and its variance is $v=K''(\beta)$. For lines of spacing $\delta$,
$$P(E_0+j\delta)=e^{-I}e^{-j\beta\delta}P_\beta(E_0+j\delta).$$
Near its mean, $P_\beta\approx\delta/\sqrt{2\pi v}$. With $r=e^{-\beta\delta}$, half of the $j=0$ line plus the lines above it contribute $\tfrac12+r/(1-r)=\tfrac12\coth(\beta\delta/2)$, so
$$\text{half-line weight}\approx e^{-I}\frac{\delta\coth(\beta\delta/2)}{2\sqrt{2\pi v}} .$$
Here $v_A=0.036(2.5)=0.090$ eV² and $v_B=0.009x+0.027x^3=0.108$ eV². The estimates are $3.43\times10^{-5}$ and $5.64\times10^{-5}$, high by 6% and 7% relative to the exact half-line sums.

**Ordering.** A smaller exponent does not order the weights at every threshold. Let $g$ be the Gaussian density with the common mean and variance. A third cumulant multiplies its generating function by $e^{\kappa_3\beta^3/6}$. A factor $\beta$ corresponds to $-d/dE$ on the density, so to first order the density changes by $-(\kappa_3/6)g'''$, and the weight above $E_0$ by
$$+\frac{\kappa_3}{6}g''(E_0)=\frac{\kappa_3}{6\sigma^2}(z^2-1)\,g(E_0),\qquad z=\frac{E_0-\kappa_1}{\sigma}.$$
This is negative for $|z|<1$, so once the lines are smoothed the more skewed model has less weight just above the mean. This needs enough smoothing: at a width of 0.02 eV or less, instead of the 0.03 eV used here, the steps in the two sums make them cross several times. The predicted crossing is $0.6+0.19=0.79$ eV; the broadened weights cross at 0.798 eV. At 0.7 eV the ratio B/A is 0.989, at 1.2 eV it is 1.21 and at 1.8 eV it is 2.76.

A first-order treatment of the third cumulant is poor at 1.5 eV. With $\epsilon=E_0-\kappa_1$, maximizing $\beta\epsilon-\kappa_2\beta^2/2-\kappa_3\beta^3/6$ to first order in $\kappa_3$ means inserting $\beta=\epsilon/\kappa_2$ in the cubic term. The exponents then differ by $0.00054(0.9)^3/[6(0.036)^3]=1.41$, a factor 4.08 instead of 1.72. The fault lies mainly in the linearization, since $\kappa_3\beta/\kappa_2$ is of order one here. Solving $\kappa_2\beta+\kappa_3\beta^2/2=\epsilon$ for each model gives $\beta_A=16.7$ and $\beta_B=15.7$ eV$^{-1}$, exponents 8.333 and 7.952, and a factor 1.465. The higher cumulants supply the rest.

### (f) Source of the energy

Tilting multiplies $S^n/n!$ by $e^{\beta\omega n}$, which is again a Poisson law, with mean $Se^{\beta\omega}$. The 90 meV mode then holds $0.3x^3=1.045$ eV of the 1.5 eV, a share of 0.697, against one half of the mean energy. The joint sum over both modes gives 0.695 on the 1.5 eV line and an average share of 0.704 strictly above it. The large quanta supply most of the energy in the rare events because their mean number grows faster with $\beta$, although the small quanta remain more numerous here.

### (g) Finite temperature

Let $E$ now be the final minus the initial vibrational energy, with zero-point energies removed. For one mode write $H_i=\omega a^\dagger a$ and $D(\gamma)=e^{\gamma a^\dagger-\gamma^*a}$. Since $D(\sqrt S)\,a\,D^\dagger(\sqrt S)=a-\sqrt S=b$, the final Hamiltonian is $DH_iD^\dagger$, and
$$\langle e^{itE}\rangle=\langle e^{iH_ft}e^{-iH_it}\rangle=\langle D(\sqrt S)\,D(-\sqrt S\,e^{i\omega t})\rangle .$$
The rule $D(\alpha)D(\gamma)=D(\alpha+\gamma)e^{(\alpha\gamma^*-\alpha^*\gamma)/2}$ gives the phase $e^{iS\sin\omega t}$. Linear oscillator operators are Gaussian in a thermal state, so $\langle D(\gamma)\rangle=e^{-|\gamma|^2(\bar n+1/2)}$, where $\bar n=1/(e^{\omega/k_BT}-1)$. Here $|\gamma|^2=2S(1-\cos\omega t)$. Therefore
$$\ln\langle e^{itE}\rangle=S(\bar n+1)(e^{i\omega t}-1)+S\bar n(e^{-i\omega t}-1).$$
The net number of quanta is therefore distributed as the difference of two independent Poisson numbers, with means $S(\bar n+1)$ and $S\bar n$. The mean stays $S\omega$, while the variance becomes $S\omega^2(2\bar n+1)=S\omega^2\coth(\omega/2k_BT)$.

The soft mode gains most, so the match is lost: at 300 K the variances are 0.0438 eV² for A and 0.0459 eV² for B. The broadened weights above 1.5 eV rise to $8.6\times10^{-5}$ and $1.50\times10^{-4}$ (ratio 1.74), and at 400 K to $1.81\times10^{-4}$ and $2.75\times10^{-4}$ (ratio 1.52). At high temperature both variances approach $2k_BT\kappa_1$, with the same $\kappa_1$, so the match returns and the ratio falls towards one.

### (h) The real interface

These are round parameters, not a fit to a defect. The mode energies lie within the rough range of SiO2 vibrations, which extends to about 0.15 eV. The relaxation energy of 0.6 eV is low for an oxide trap, for which roughly one to a few eV is typical. For an assumed effective mass of 20 atomic mass units, the shift in A is 0.26 angstrom; in B the shifts are 0.37 and 0.12 angstrom. The changes below are made one at a time, at zero temperature and with the same broadening.

**Field.** An oxide field of 5 MV/cm acting over 0.5 nm shifts the trap level by 0.25 eV, with a sign set by the field direction. At a threshold of 1.25 eV the weights are $1.3\times10^{-3}$ and $1.7\times10^{-3}$; at 1.75 eV they are $4.5\times10^{-7}$ and $1.1\times10^{-6}$. B stays ahead, but both weights move far more than they differ.

**Frequencies.** With displacements held fixed, multiplying the final frequencies by 0.9 scales the relaxation energy by 0.81 and gives $2.6\times10^{-8}$ and $5.8\times10^{-8}$. A factor 1.1 gives $1.7\times10^{-3}$ and $2.1\times10^{-3}$.

**Anharmonicity.** This can reverse the answer. Give each final mode a Morse potential of depth $D_M=5$ eV with unchanged curvature at its minimum. At the initial position its value is $D_M(e^{\pm y}-1)^2\approx D_M(y^2\pm y^3)$, with $y=\sqrt{S\omega/D_M}$; the upper sign is for a start on the compressed side. The cubic term scales as $(S\omega)^{3/2}$, so one mode carrying 0.6 eV is shifted more than two carrying 0.3 eV each.

On the compressed side the means become 0.88 eV (A) and 0.80 eV (B), and the weights $4.4\times10^{-2}$ and $1.9\times10^{-2}$: A now leads. The shift of the mean is only part of the cause. The variance also grows more in A, to 0.108 eV² against 0.081 eV² in B, and A still leads when the threshold is placed 0.9 eV above each model's own mean. On the stretched side the means are 0.42 and 0.46 eV, and the weights fall to about $10^{-15}$ and $10^{-10}$. A depth of 5 eV is on the scale of one bond energy, and a collective coordinate may be less anharmonic. The reversal does not need such strong anharmonicity: on the compressed side A still leads at a depth of 50 eV.

The ordering found in (d) survives the field and frequency changes tried here, but anharmonicity can reverse it. Mode mixing and a coordinate-dependent matrix element have not been sized. The weights quoted here are in the numerical output below.

## Table of computed values

```
single: mean 0.6000 eV, variance 0.03600 eV^2
single: third cumulant 0.002160 eV^3
pair: mean 0.6000 eV, variance 0.03600 eV^2
pair: third cumulant 0.002700 eV^3
standard deviation 0.1897 eV
threshold 1.5 eV, broadening sigma 0.03 eV
weight strictly above 1.5 eV: single 1.768e-05, pair 4.111e-05, ratio 2.325
weight at or above 1.5 eV: single 4.695e-05, pair 6.412e-05, ratio 1.366
weight with half the 1.5 eV line: single 3.231e-05, pair 5.261e-05, ratio 1.628
weight above 1.5 eV, broadened: single 3.373e-05, pair 5.691e-05, ratio 1.687
saddle estimate of half-line weight: single 3.426e-05, pair 5.638e-05, ratio 1.646
Gaussian weight above 1.5 eV: 1.051e-06
single: tilt 15.272 1/eV, exponent I 7.9073, tilted variance 0.0900 eV^2
pair: tilt 13.869 1/eV, exponent I 7.3632, tilted variance 0.1077 eV^2
root x of x^3+x=5: 1.51598
exp(I_single-I_pair) 1.723; third cumulant only 4.081
90 meV energy share: on 1.5 eV line 0.6946, tilted 0.6968, strictly above 0.7037
broadened weights cross at threshold 0.798 eV
broadened, threshold 0.7 eV: single 2.894e-01, pair 2.861e-01, ratio 0.989
broadened, threshold 0.9 eV: single 6.679e-02, pair 6.828e-02, ratio 1.022
broadened, threshold 1.2 eV: single 2.586e-03, pair 3.132e-03, ratio 1.211
broadened, threshold 1.8 eV: single 1.759e-07, pair 4.861e-07, ratio 2.764
effective mass for displacements: 20 atomic mass units
60 meV, S=10.000: d=4.472, displacement 0.264 angstrom
30 meV, S=10.000: d=4.472, displacement 0.373 angstrom
90 meV, S=3.333: d=2.582, displacement 0.124 angstrom
variance at 300 K: single 0.04384, pair 0.04593 eV^2
broadened, 300 K: single 8.612e-05, pair 1.496e-04, ratio 1.737
broadened, 400 K: single 1.808e-04, pair 2.752e-04, ratio 1.522
broadened, final frequencies x 0.9: single 2.646e-08, pair 5.752e-08, ratio 2.174
broadened, final frequencies x 1.1: single 1.670e-03, pair 2.147e-03, ratio 1.285
Morse depth 5.0 eV per mode
Morse compressed: mean single 0.8809, pair 0.8004 eV
broadened, Morse compressed: single 4.408e-02, pair 1.852e-02, ratio 0.420
Morse stretched: mean single 0.4181, pair 0.4555 eV
broadened, Morse stretched: single 2.314e-15, pair 1.228e-10, ratio 53049.607
field 5.0 MV/cm over 0.5 nm: shift 0.250 eV
broadened, shifted threshold 1.25 eV: single 1.346e-03, pair 1.703e-03, ratio 1.266
broadened, shifted threshold 1.75 eV: single 4.472e-07, pair 1.127e-06, ratio 2.520
```
